# The impact ionisation threshold from energy and momentum conservation

## The threshold energy for impact ionisation

Consider a model semiconductor with a direct gap \(E_g = 0.04\) Ha (1.088 eV), a conduction mass \(m_c = 0.1\) and a valence mass \(m_v = 0.5\). An electron heated by a strong field to 0.04 Ha above the conduction-band minimum has enough energy to lift a valence electron across the gap, yet with parabolic bands and no phonon, impurity or umklapp to take up momentum it cannot do so. The process then opens only at 0.04667 Ha (1.270 eV), one sixth of the gap higher. At that energy the two electrons and the hole leave with one and the same velocity, 0.1380 a.u., and the hole carries 0.004762 Ha while each electron carries 0.000952 Ha. The excess, the common velocity and the five-to-one ratio all follow from conserving momentum together with energy.

Hartree atomic units are used (\(\hbar = m_e = 1\)): masses are in electron masses, wave vectors in bohr\(^{-1}\), and a wave vector is also a momentum.

### Conservation laws

A conduction electron of wave vector \(\mathbf K\) interacts through the screened Coulomb force with a valence electron of wave vector \(\mathbf k_v\), and both end in the conduction band at \(\mathbf k_1\) and \(\mathbf k_2\). The following assumptions are made. The carriers are independent Bloch electrons with sharp energies, so that the golden rule enforces exact energy conservation, and the binding of the final electrons to the hole is ignored. The valence band is full and the final conduction states are empty. No phonon or impurity takes part, and the field does no appreciable work during the collision. The Coulomb interaction is unchanged when both electrons are shifted by a lattice vector, so it conserves total crystal momentum up to a reciprocal-lattice vector \(\mathbf G\), and only \(\mathbf G = 0\) is kept. Then

\[ \mathbf K + \mathbf k_v = \mathbf k_1 + \mathbf k_2, \qquad E_c(\mathbf K) + E_v(\mathbf k_v) = E_c(\mathbf k_1) + E_c(\mathbf k_2). \tag{1} \]

The zero of energy is the conduction-band minimum, so \(E = E_c(\mathbf K)\) is the kinetic energy of the primary electron. Eliminating \(\mathbf k_v\) with the first equation turns the second into

\[ E_c(\mathbf K) = F(\mathbf k_1, \mathbf k_2; \mathbf K) \equiv E_c(\mathbf k_1) + E_c(\mathbf k_2) - E_v(\mathbf k_1 + \mathbf k_2 - \mathbf K). \tag{2} \]

The function \(F\) is the energy cost of a final state of total momentum \(\mathbf K\). It is best read in terms of a hole. Removing the electron \(\mathbf k_v\) from the full band changes the momentum by \(-\mathbf k_v\) and the energy by \(-E_v(\mathbf k_v)\), so the hole has

\[ \mathbf k_h = -\mathbf k_v, \qquad E_h(\mathbf k_h) = -E_v(-\mathbf k_h). \tag{3} \]

A wave packet in a band \(E(\mathbf k)\) moves at the group velocity \(\nabla_{\mathbf k} E\). Differentiating (3) gives one minus sign from the prefactor and one from the argument, and they cancel:

\[ \mathbf v_h = \nabla E_h(\mathbf k_h) = (\nabla E_v)(-\mathbf k_h) = (\nabla E_v)(\mathbf k_v). \tag{4} \]

The hole has the opposite momentum to the missing electron but the same velocity. In these variables \(\mathbf K = \mathbf k_1 + \mathbf k_2 + \mathbf k_h\) and \(F = E_c(\mathbf k_1) + E_c(\mathbf k_2) + E_h(\mathbf k_h)\), where \(E_h \ge E_g\) contains the gap.

### The threshold as a minimum, and equal velocities

Fix \(\mathbf K\) and let \(F_{\min}(\mathbf K)\) be the least value of \(F\) over the six components of \(\mathbf k_1\) and \(\mathbf k_2\). If \(E_c(\mathbf K) < F_{\min}\), equation (2) has no solution. In the band models used below \(F\) is continuous and grows without limit at large \(k_1, k_2\), so along any path from the minimum to infinity it passes through every value above \(F_{\min}\), and (2) has a solution whenever \(E_c(\mathbf K) \ge F_{\min}\). The process is therefore allowed by (1) if and only if the surplus

\[ g(\mathbf K) = E_c(\mathbf K) - F_{\min}(\mathbf K) \tag{5} \]

is not negative. At the threshold \(g = 0\), and the final state is the minimiser of \(F\).

Where the bands are differentiable, the gradient of \(F\) vanishes at the minimum. In (2) the wave vector \(\mathbf k_1\) appears in the first and third terms, and \(\mathbf k_2\) in the second and third, so with (4)

\[ \frac{\partial F}{\partial \mathbf k_1} = \mathbf v_1 - \mathbf v_h = 0, \qquad \frac{\partial F}{\partial \mathbf k_2} = \mathbf v_2 - \mathbf v_h = 0, \]

where \(\mathbf v_i = \nabla E_c(\mathbf k_i)\). Hence

\[ \mathbf v_1 = \mathbf v_2 = \mathbf v_h \equiv \mathbf v. \tag{6} \]

The physical content is an exchange argument. Moving a small momentum \(\delta\mathbf k\) from particle \(b\) to particle \(a\) keeps the total fixed and changes the energy by \((\mathbf v_a - \mathbf v_b)\cdot\delta\mathbf k\). If two velocities differ, some choice of \(\delta\mathbf k\) lowers the cost, and the state was not the cheapest. No band shape entered, so (6) holds for any smooth bands. It is a necessary condition only: saddle points and maxima of \(F\) satisfy it too, and the minimum must be identified separately.

The common velocity also measures how the cost grows with \(\mathbf K\). Write \(F_{\min}(\mathbf K) = F(\mathbf k_1^*(\mathbf K), \mathbf k_2^*(\mathbf K); \mathbf K)\) and apply the chain rule. The terms through \(\mathbf k_1^*\) and \(\mathbf k_2^*\) are multiplied by the vanishing gradients, which leaves the explicit dependence in the last term of (2), \(\partial F/\partial\mathbf K = +(\nabla E_v)(\mathbf k_v) = \mathbf v\). Therefore

\[ \nabla F_{\min} = \mathbf v, \qquad \nabla g = \mathbf v_c(\mathbf K) - \mathbf v, \tag{7} \]

with \(\mathbf v_c(\mathbf K)\) the velocity of the primary. The surplus grows along a direction only while the primary outruns its products in that direction.

### Parabolic isotropic bands

Let both extrema lie at \(\mathbf k = 0\), with

\[ E_c(\mathbf k) = \frac{k^2}{2m_c}, \qquad E_v(\mathbf k) = -E_g - \frac{k^2}{2m_v}, \qquad m_c, m_v > 0. \tag{8} \]

By (3), \(E_h = E_g + k_h^2/2m_v\). The velocities are \(\mathbf k_i/m_c\) and \(\mathbf k_h/m_v\), so (6) gives \(\mathbf k_1 = \mathbf k_2 = m_c\mathbf v\) and \(\mathbf k_h = m_v\mathbf v\). Adding the three momenta,

\[ \mathbf K = M\mathbf v, \qquad M = 2m_c + m_v. \tag{9} \]

All momenta are parallel to \(\mathbf K\) and are shared in proportion to mass. The kinetic energies \(\tfrac12 m v^2\) are shared in the same proportion, and their sum is \(\tfrac12 M v^2 = K^2/2M\), so at this stationary point

\[ F = E_g + \frac{K^2}{2M}. \tag{10} \]

That (10) is the global minimum follows from an identity for two momenta \(\mathbf a, \mathbf b\) with masses \(m_a, m_b\):

\[ \frac{a^2}{2m_a} + \frac{b^2}{2m_b} = \frac{(\mathbf a + \mathbf b)^2}{2(m_a + m_b)} + \frac{(m_b\mathbf a - m_a\mathbf b)^2}{2m_a m_b(m_a + m_b)}. \tag{11} \]

To prove it, multiply by \(2m_a m_b(m_a + m_b)\). The right side becomes \(m_a m_b(a^2 + 2\mathbf a\cdot\mathbf b + b^2) + m_b^2a^2 - 2m_a m_b\,\mathbf a\cdot\mathbf b + m_a^2b^2\). The cross terms cancel, and what remains is \(m_b(m_a + m_b)a^2 + m_a(m_a + m_b)b^2\), which is the left side.

Apply (11) first to the two electrons, with \(\mathbf P = \mathbf k_1 + \mathbf k_2\) and \(\mathbf p = (\mathbf k_1 - \mathbf k_2)/2\). The last term is \(m_c^2(2p)^2/4m_c^3 = p^2/m_c\), so their energy is \(P^2/4m_c + p^2/m_c\). Apply it again to the pair (momentum \(\mathbf P\), mass \(2m_c\)) and the hole, with \(\mathbf q = (m_v\mathbf P - 2m_c\mathbf k_h)/M\). The first term is \(K^2/2M\) and the last is \(M^2q^2/(4m_c m_v M) = Mq^2/4m_c m_v\). Together,

\[ F = E_g + \frac{K^2}{2M} + \frac{p^2}{2m_1} + \frac{q^2}{2m_2}, \qquad m_1 = \frac{m_c}{2}, \qquad m_2 = \frac{2m_c m_v}{M}. \tag{12} \]

The last two terms are non-negative and vanish only at \(\mathbf p = \mathbf q = 0\). The first condition is \(\mathbf k_1 = \mathbf k_2\), and the second is then \(2m_v\mathbf k_1 = 2m_c\mathbf k_h\), which is equal velocity. The state (9) is the unique global minimum, and (10) is \(F_{\min}\).

Since \(K^2 = 2m_cE\), the centre-of-mass term is \(K^2/2M = (m_c/M)E\), and (5) becomes linear in \(E\):

\[ g = (1 - r)E - E_g, \qquad r \equiv \frac{m_c}{M}. \tag{13} \]

With \(\mu = m_c/m_v\), dividing numerator and denominator by \(m_v\) gives \(r = \mu/(1 + 2\mu)\) and \(1 - r = (1 + \mu)/(1 + 2\mu)\). The slope \(1 - r\) is positive, so \(g \ge 0\) exactly when \(E \ge E_{\rm th}\), where

\[ E_{\rm th} = \frac{E_g}{1 - r} = E_g\,\frac{1 + 2\mu}{1 + \mu}. \tag{14} \]

For equal masses, \(\mu = 1\) and \(E_{\rm th} = 3E_g/2\). Equation (14) holds for the process started by an electron, with the energy counted from the conduction-band minimum. Substituting \(E_g = (1 - r)E_{\rm th}\) in (13) gives the surplus above threshold,

\[ g = (E - E_{\rm th})\,\frac{1 + \mu}{1 + 2\mu} = E_g\,\frac{E - E_{\rm th}}{E_{\rm th}}. \tag{15} \]

The excess \(E_{\rm th} - E_g = E_g\mu/(1 + \mu)\) equals \(K^2/2M\) at threshold by (10). The products must carry the momentum of the primary, and the cheapest way is to move as one body of mass \(M\) with no relative motion. For \(\mu\to0\) the heavy hole absorbs all the momentum at vanishing energy cost, and \(E_{\rm th}\to E_g\). For \(\mu\to\infty\) the light hole takes no momentum, each electron takes \(K/2\), their energy is \(2(K/2)^2/2m_c = E/2\), and \(E_{\rm th}\to 2E_g\). Writing (14) as \(E_g[2 - 1/(1 + \mu)]\) shows that it rises monotonically between these limits.

The condition concerns velocities and not momenta. If each product took \(\mathbf K/3\), the cost would be \(E_g + (K^2/9)(1/m_c + 1/2m_v) = E_g + E(2 + \mu)/9\), and energy conservation would require \(E = 9E_g/(7 - \mu)\), which is possible only for \(\mu < 7\). Its distance from (14) is found over a common denominator, using \(9(1 + \mu) - (1 + 2\mu)(7 - \mu) = 2 - 4\mu + 2\mu^2\):

\[ \frac{9E_g}{7 - \mu} - E_{\rm th} = \frac{2(1 - \mu)^2E_g}{(7 - \mu)(1 + \mu)} \ge 0. \tag{16} \]

The two agree only at \(\mu = 1\), where equal momenta and equal velocities are the same thing.

A fast hole can also ionise, leaving two holes and one electron. In terms of quasiparticle energies the problem is the same with the masses exchanged: the primary has kinetic energy \(K^2/2m_v\) above the gap edge, the products have total mass \(2m_v + m_c\), and one gap must be paid. Replacing \(\mu\) by \(1/\mu\) in (14) and multiplying numerator and denominator by \(\mu\),

\[ E_{\rm th}^{h} = E_g\,\frac{2 + \mu}{1 + \mu}, \qquad E_{\rm th} + E_{\rm th}^{h} = E_g\,\frac{3 + 3\mu}{1 + \mu} = 3E_g. \tag{17} \]

In this model the lighter carrier has the lower threshold, because its pair partner is heavy and cheap to load with momentum.

### The example in numbers

For \(E_g = 0.04\) Ha, \(m_c = 0.1\), \(m_v = 0.5\), which are round model values, \(\mu = 0.2\) and \(M = 0.2 + 0.5 = 0.7\). Equation (14) gives

\[ E_{\rm th} = 0.04\times\frac{1.4}{1.2} = 0.04667\ \text{Ha} = 1.270\ \text{eV}, \]

which is \(1.1667E_g\). The primary has \(K = \sqrt{2\times0.1\times0.046667} = 0.09661\) bohr\(^{-1}\) and velocity \(K/m_c = 0.9661\) a.u. By (9) the products move at \(v = 0.09661/0.7 = 0.1380\) a.u., slower by the factor \(M/m_c = 7\). The momenta are \(k_1 = k_2 = 0.1v = 0.01380\) and \(k_h = 0.5v = 0.06901\) bohr\(^{-1}\). The kinetic energies are \(\tfrac12(0.1)v^2 = 0.000952\) Ha for each electron and \(\tfrac12(0.5)v^2 = 0.004762\) Ha for the hole, in the mass ratio one to five. Their sum, \(2\times0.000952 + 0.004762\), is the excess 0.00667 Ha, or \(E_g\mu/(1 + \mu) = E_g/6\). Equal sharing of momentum would need \(9\times0.04/6.8 = 0.05294\) Ha, or \(1.324E_g\). A hole needs \(0.04\times2.2/1.2 = 0.07333\) Ha (1.996 eV) by (17). With equal masses either carrier needs 0.0600 Ha (1.633 eV).

### How the process opens above threshold

At threshold there is a single final configuration and the rate is zero. Its growth is set by the volume of final states,

\[ \rho(E) = \int d^3k_1\,d^3k_2\;\delta(E - F), \tag{18} \]

defined without spin, \(2\pi\) or identical-particle factors. Inserting \(\mathbf k_h = \mathbf K - \mathbf P\) in the definition of \(\mathbf q\) gives \(\mathbf q = \mathbf k_1 + \mathbf k_2 - 2m_c\mathbf K/M\). For each Cartesian component the matrix \(\partial(p, q)/\partial(k_1, k_2)\) has rows \((\tfrac12, -\tfrac12)\) and \((1, 1)\) and determinant 1, so \(d^3k_1d^3k_2 = d^3p\,d^3q\). By (12) and (5), \(E - F = g - p^2/2m_1 - q^2/2m_2\). Set \(\mathbf p = \sqrt{2m_1}\,\mathbf x\) and \(\mathbf q = \sqrt{2m_2}\,\mathbf y\), and let \(R\) be the length of the six-vector \((\mathbf x, \mathbf y)\). Then

\[ \rho = (4m_1m_2)^{3/2}\,S\int_0^\infty R^5\,\delta(g - R^2)\,dR, \]

with \(S\) the area of the unit sphere in six dimensions. The Gaussian integral fixes it: \(\int d^6X\,e^{-R^2} = \pi^3\) as a product of six factors \(\sqrt\pi\), and it also equals \(S\int R^5e^{-R^2}dR = S\cdot\tfrac12\int u^2e^{-u}du = S\), so \(S = \pi^3\). The same substitution \(u = R^2\) turns the delta-function integral into \(\tfrac12\int u^2\delta(g - u)\,du = g^2/2\). With \(4^{3/2}/2 = 4\) and \(m_1m_2 = m_c^2m_v/M\),

\[ \rho = 4\pi^3\left(\frac{m_c^2m_v}{M}\right)^{3/2}g^2, \qquad g \ge 0. \tag{19} \]

In the example, (15) gives \(g = 0.2E_g = 0.008\) Ha at \(E = 1.2E_{\rm th}\), so \(\rho = 4\pi^3(0.005/0.7)^{3/2}(0.008)^2 = 4.79\times10^{-6}\) bohr\(^{-6}\)/Ha. At \(1.5E_{\rm th}\), \(g = 0.020\) Ha and \(\rho = 2.99\times10^{-5}\) bohr\(^{-6}\)/Ha.

The golden-rule rate is the integral (18) weighted by the squared matrix element. It grows as \((E - E_{\rm th})^2\) to leading order only if that weight is non-zero at \(\mathbf p = \mathbf q = 0\). If it vanishes there as \(R^{2j}\), the radial integrand becomes \(u^{2+j}\) and the rate grows as \((E - E_{\rm th})^{2+j}\). One such case is fixed by the Pauli principle: for final electrons of parallel spin the amplitude is odd under \(\mathbf k_1\leftrightarrow\mathbf k_2\), that is under \(\mathbf p\to-\mathbf p\), and vanishes at \(\mathbf p = 0\). Only final electrons of opposite spin can contribute to the quadratic term, and they do so only if the Bloch overlaps in the matrix element are non-zero at threshold. In a spinless \(\mathbf k\cdot\mathbf p\) model with one \(s\) and three \(p\) states, the heavy-hole function at \(\mathbf k_v\) is a \(p\) state transverse to \(\mathbf k_v\), while the conduction function at \(\mathbf k_i\) mixes in only the \(p\) state along \(\mathbf k_i\). Their overlap is proportional to \(|\mathbf k_i\times\mathbf k_v|\) and vanishes for the collinear state (9), so that rate starts as \((E - E_{\rm th})^3\) for opposite spins too.

### Anisotropic masses

Let \(E_c = \tfrac12\mathbf k\cdot\mathsf M_c^{-1}\mathbf k\) and \(E_h = E_g + \tfrac12\mathbf k\cdot\mathsf M_v^{-1}\mathbf k\) with positive-definite mass tensors. \(F\) is then a positive-definite quadratic form in \((\mathbf k_1, \mathbf k_2)\) plus lower terms, so its only stationary point is the minimum. Condition (6) gives \(\mathbf k_1 = \mathbf k_2 = \mathsf M_c\mathbf v\), \(\mathbf k_h = \mathsf M_v\mathbf v\) and \(\mathbf K = \mathsf M\mathbf v\) with \(\mathsf M = 2\mathsf M_c + \mathsf M_v\). Each kinetic energy is \(\tfrac12\mathbf v\cdot\mathsf M_i\mathbf v\), so \(F_{\min} = E_g + \tfrac12\mathbf v\cdot\mathsf M\mathbf v = E_g + \tfrac12\mathbf K\cdot\mathsf M^{-1}\mathbf K\). For \(\mathbf K = K\mathbf n\), setting \(g = 0\) gives \(\tfrac12K^2\,\mathbf n\cdot(\mathsf M_c^{-1} - \mathsf M^{-1})\mathbf n = E_g\), and inserting this \(K^2\) in \(E_c\),

\[ E_{\rm th}(\mathbf n) = E_g\,\frac{\mathbf n\cdot\mathsf M_c^{-1}\mathbf n}{\mathbf n\cdot(\mathsf M_c^{-1} - \mathsf M^{-1})\mathbf n}. \tag{20} \]

Keep \(m_c = 0.1\) and give the hole principal masses \((0.2, 0.5, 1.0)\), so that \(\mathsf M\) has principal values \((0.4, 0.7, 1.2)\). Along \((1,1,1)\) each \(n_i^2 = 1/3\), and

\[ \frac{E_{\rm th}}{E_g} = \frac{10}{10 - \tfrac13\left(\tfrac{1}{0.4} + \tfrac{1}{0.7} + \tfrac{1}{1.2}\right)} = 1.189, \]

or 0.04755 Ha (1.294 eV). The hole momentum \(\mathsf M_v\mathsf M^{-1}\mathbf K\) points along \((0.2/0.4,\ 0.5/0.7,\ 1.0/1.2)\), at \(11.4^\circ\) to \(\mathbf K\). The momenta are no longer parallel, while the velocities remain equal.

### A non-parabolic conduction band

The primary lies more than a full gap above the band edge, where (8) is doubtful. Two bands coupled by a \(\mathbf k\cdot\mathbf p\) element \(\Pi k\), with diagonal energies \(0\) and \(-E_g\) and the free-electron term dropped, have the secular equation \(E(E + E_g) = \Pi^2k^2\). Dividing by \(E_g\) gives

\[ E(1 + \alpha E) = T \equiv \frac{k^2}{2m_c}, \qquad E_c = \frac{s - 1}{2\alpha}, \qquad s = \sqrt{1 + 4\alpha T}, \tag{21} \]

with \(1/2m_c = \Pi^2/E_g\) and \(\alpha = 1/E_g\). Here \(\alpha \ge 0\) is kept free, and the hole is taken from a separate band that stays parabolic.

From \(s^2 = 1 + 2\alpha k^2/m_c\), \(ds/dk = 2\alpha k/m_cs\). The speed is \(v_c(k) = E_c' = k/m_cs\), and \(E_c'' = 1/m_cs - 2\alpha k^2/m_c^2s^3 = 1/m_cs^3\). The Hessian of an isotropic function has the radial eigenvalue \(E_c''\) and the transverse eigenvalue \(E_c'/k = 1/m_cs\), both positive. The second variation of \(F\) is the sum of these two positive-definite electron forms and the hole term \((\delta\mathbf k_1 + \delta\mathbf k_2)^2/m_v \ge 0\), so \(F\) is strictly convex and (6) again has one solution, the minimum. Since \(\mathbf v_c\) is parallel to \(\mathbf k\) and its length increases with \(k\), equal velocities imply \(\mathbf k_1 = \mathbf k_2\) along \(\mathbf K\), with

\[ K = 2k_1 + m_vv_c(k_1). \tag{22} \]

Thus \(k_1 < K\), \(v = v_c(k_1) < v_c(K)\), and by (7) \(g\) increases with \(K\) from \(g(0) = -E_g\). There is at most one threshold.

For small \(\alpha\), iterating \(E = T - \alpha E^2\) once gives \(E_c = T - \alpha T^2 + O(\alpha^2)\). Let \(T\) refer to the primary. The minimiser shifts by \(O(\alpha)\), which changes the stationary parabolic cost only at \(O(\alpha^2)\), so the first-order change of \(F_{\min}\) is the perturbation at the old minimiser. There \(k_1 = rK\) by (9), each electron has \(k_1^2/2m_c = r^2T\), and

\[ g = T - \alpha T^2 - E_g - rT + 2\alpha r^4T^2 + O(\alpha^2). \]

Put \(T = E_{\rm th} + \delta T\), with \(E_{\rm th}\) the parabolic value. The zeroth-order terms cancel by (14), leaving \((1 - r)\,\delta T = \alpha E_{\rm th}^2(1 - 2r^4)\). The energy is \(T - \alpha T^2\), so its shift is \(\delta T - \alpha E_{\rm th}^2\), and since \((1 - 2r^4) - (1 - r) = r - 2r^4\),

\[ \delta E_{\rm th} = \alpha E_{\rm th}^2\,\frac{r - 2r^4}{1 - r} + O(\alpha^2). \tag{23} \]

Because \(r < 1/2\), \(2r^3 < 1\) and the shift is positive: at a given energy the primary in the flattened band carries more momentum, which the products must take up.

At large \(k\), \(s = k\sqrt{2\alpha/m_c} + O(1/k)\), so \(E_c = v_\infty k - 1/2\alpha + O(1/k)\) with limiting speed \(v_\infty = 1/\sqrt{2\alpha m_c}\). In (22) the hole momentum \(k_h = m_vv\) stays below \(m_vv_\infty\), so \(k_1\to\infty\) with \(K\), \(v\to v_\infty\) and \(k_h\to m_vv_\infty\). Using \(2k_1 = K - k_h\),

\[ g = v_\infty K - \frac{1}{2\alpha} - \left[E_g + v_\infty(K - k_h) - \frac1\alpha + \frac{k_h^2}{2m_v}\right] + O(1/K). \]

The terms in \(K\) cancel, and \(v_\infty k_h - k_h^2/2m_v\to\tfrac12m_vv_\infty^2 = 1/4\mu\alpha\). Therefore

\[ g(\infty) = \frac{1}{4\mu\alpha} + \frac{1}{2\alpha} - E_g. \tag{24} \]

As \(g\) rises monotonically towards this value, a threshold exists in this model if and only if \(g(\infty) > 0\), that is \(\alpha E_g < \tfrac12 + 1/4\mu\).

Take \(\alpha = 1/E_g = 25\) Ha\(^{-1}\). For \(\mu = 0.2\), \(g(\infty) = 0.05 + 0.02 - 0.04 = 0.03\) Ha, and a threshold exists. It was found by quasi-Newton minimisation of \(F\) over the six components of \(\mathbf k_1, \mathbf k_2\), followed by a bracketing root search for \(g(K) = 0\). The result is 0.0621 Ha (1.689 eV), or \(1.55E_g\) in place of \(1.17E_g\), at \(K = 0.17797\), \(k_1 = 0.02866\) and \(k_h = 0.12065\) bohr\(^{-1}\). These satisfy \(2k_1 + k_h = K\). The common velocity is \(k_h/m_v = 0.2413\) a.u., and the primary moves at \(v_c(K) = 0.4337\) a.u. With \(r = 1/7\) the coefficient of \(\alpha\) in (23) is \(3.608\times10^{-4}\) Ha\(^2\), which predicts \(0.04667 + 25\times3.608\times10^{-4} = 0.0557\) Ha. This falls short of 0.0621 Ha because the omitted higher orders in \(\alpha\) are positive and not small at \(\alpha E_g = 1\). The first-order term is \(0.226E_g\), the second- and third-order terms add \(0.084E_g\) and \(0.037E_g\), and the series summed to tenth order gives \(1.551E_g\). For \(\mu = 1\) (with \(m_v = 0.1\)), \(g(\infty) = 0.01 + 0.02 - 0.04 = -0.01\) Ha. The condition \(\alpha E_g < 0.75\) is violated, and the \(3E_g/2\) of the parabolic model is replaced by no threshold at all. This is a statement about (21) extended to all \(k\). In a crystal, other valleys and umklapp enter, and satellite valleys can lie far below the threshold energy (about 0.3 eV above the minimum in GaAs), so the single-valley thresholds found here are model values and not those of a material.

### Momentum supplied from outside

The excess over \(E_g\) is the cost of momentum, so another source or sink of momentum can lower or raise it. Suppose the carriers lie in equivalent conduction valleys of the same isotropic mass away from \(\mathbf k = 0\), or that \(\mathbf G \ne 0\). Measuring each wave vector from its valley centre turns (1) into \(\mathbf K - \mathbf Q = \mathbf k_1 + \mathbf k_2 + \mathbf k_h\), where the fixed vector \(\mathbf Q\) collects the valley centres and \(\mathbf G\). Identity (12) holds with \(\mathbf K - \mathbf Q\) as the total momentum, and the threshold condition becomes

\[ \frac{K^2}{2m_c} = E_g + \frac{(\mathbf K - \mathbf Q)^2}{2M}. \tag{25} \]

The products still share one velocity, \((\mathbf K - \mathbf Q)/M\), but the threshold now depends on the direction of \(\mathbf K\). It equals (14) only where \((\mathbf K - \mathbf Q)^2 = K^2\), that is \(Q^2 = 2\mathbf K\cdot\mathbf Q\), which holds in every direction only for \(\mathbf Q = 0\). It lies below (14) where \(Q^2 < 2\mathbf K\cdot\mathbf Q\) for the \(\mathbf K\) of (14), which needs \(Q < 2K\), or 0.193 bohr\(^{-1}\) in the example. A reciprocal-lattice vector alone is of order 1 bohr\(^{-1}\) and in this model raises the threshold in every direction, so umklapp lowers it only when the valley centres cancel most of \(\mathbf G\). If \(Q^2/2m_c = E_g\), then \(\mathbf K = \mathbf Q\) solves (25) with all products at rest, and the threshold in that direction is \(E_g\). An impurity supplies a continuous range of \(\mathbf Q\), and so does a phonon, which in addition shifts \(E_g\) by its energy. Such assisted processes are of higher order in perturbation theory, but their conservation laws can be met between about \(E_g\) and (14), where the direct process is forbidden.

Numerical values quoted here were computed with a short program.
